# One transmission peak does not mean one resonance: verification in Python

```python
# RESULT UNDER TEST
# Two equal sites, hopping -t, each with a wide-band lead of broadening Gamma:
# the transmission peaks merge at Gamma = 2t, but the S-matrix poles remain
# at x = +t - i Gamma/2 and x = -t - i Gamma/2 (x = energy from the site level).
# The merging objects are the zeros of reflection, not the poles.
# Part A uses t = 1 as the energy unit. Part B treats a GaAs/AlGaAs
# triple-barrier structure (lengths in nm, energies in eV, masses in m_e).
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar


# ---------- Part A: two-site model ----------
def h_eff(gl, gr, detuning=0.0, hop=1.0):
    return np.array([[detuning / 2 - 0.5j * gl, -hop],
                     [-hop, -detuning / 2 - 0.5j * gr]], dtype=complex)


def green(x, gl, gr, detuning=0.0, hop=1.0):
    x = np.atleast_1d(x)
    return np.linalg.inv(x[:, None, None] * np.eye(2)
                         - h_eff(gl, gr, detuning, hop))


def s_matrix(x, gl, gr):
    root = np.sqrt(np.array([gl, gr]))
    return np.eye(2) - 1j * root[:, None] * green(x, gl, gr) * root[None, :]


def trans(x, gl, gr, detuning=0.0, hop=1.0):
    return gl * gr * abs(green(x, gl, gr, detuning, hop)[:, 0, 1])**2


def dos(x, gamma):
    return -np.trace(green(x, gamma, gamma), axis1=1, axis2=2).imag / np.pi


def count_maxima(y):
    return int(np.sum((y[1:-1] > y[:-2]) & (y[1:-1] >= y[2:])))


def merging_value(count, low, high, steps=26):
    assert count(low) == 2 and count(high) == 1
    for _ in range(steps):
        mid = 0.5 * (low + high)
        if count(mid) >= 2:
            low = mid
        else:
            high = mid
    return 0.5 * (low + high)


def formula_t(x, gamma):
    g = gamma / 2
    return gamma**2 / (x**4 + 2 * x**2 * (g**2 - 1) + (g**2 + 1)**2)


def wave_matching_t(x, gamma, lead_hop=2000.0):
    # explicit semi-infinite chains; unknowns: r, psi1, psi2, tau
    v = np.sqrt(gamma * lead_hop / 2)
    k = np.arccos(-x / (2 * lead_hop))
    p = np.exp(1j * k)
    a = np.array([[x + lead_hop * p, v, 0, 0],
                  [v, x, 1, 0],
                  [0, 1, x, v],
                  [0, 0, v, x + lead_hop * p]], dtype=complex)
    b = np.array([-(x + lead_hop / p), -v, 0, 0], dtype=complex)
    return abs(np.linalg.solve(a, b)[3])**2


grid = np.linspace(-4, 4, 2001)
for gamma in (1.0, 2.0, 3.0):
    for x in (-1.7, -0.4, 0.0, 0.9, 2.2):
        assert abs(wave_matching_t(x, gamma) - formula_t(x, gamma)) < 3e-3
    t_num = trans(grid, gamma, gamma)
    assert np.allclose(t_num, formula_t(grid, gamma), atol=1e-12)
    s = s_matrix(grid, gamma, gamma)
    assert np.allclose(s @ s.conj().transpose(0, 2, 1), np.eye(2), atol=1e-12)
    lam = np.linalg.eigvals(s)
    half_difference = 0.5 * np.angle(lam[:, 0] / lam[:, 1])
    assert np.allclose(np.sin(half_difference)**2, t_num, atol=1e-10)
    # residues of the transmission amplitude by a small contour
    circle = 0.2 * np.exp(2j * np.pi * np.arange(64) / 64)
    for centre, sign in ((-1, -1), (1, 1)):
        z = centre - 0.5j * gamma + circle
        residue = np.mean(s_matrix(z, gamma, gamma)[:, 0, 1] * circle)
        assert abs(residue - sign * 0.5j * gamma) < 1e-9
    # reflection zeros from the balanced gain-loss matrix
    g = gamma / 2
    zeros = np.linalg.eigvals(np.array([[1j * g, -1], [-1, -1j * g]]))
    assert np.max(abs(s_matrix(zeros, gamma, gamma)[:, 0, 0])) < 1e-7
    assert np.allclose(zeros**2, 1 - g**2, atol=1e-7)
    # density of states from the winding of det S
    step = 1e-4
    xs = np.array([-1.3, 0.2, 0.8])
    ratio = (np.linalg.det(s_matrix(xs + step, gamma, gamma))
             / np.linalg.det(s_matrix(xs - step, gamma, gamma)))
    assert np.allclose(np.angle(ratio) / (4 * np.pi * step),
                       dos(xs, gamma), atol=1e-5)

peak = minimize_scalar(lambda x: -trans(x, 1.0, 1.0)[0],
                       bounds=(0.3, 1.5), method="bounded",
                       options={"xatol": 1e-9})
assert abs(peak.x - np.sqrt(0.75)) < 1e-5 and abs(peak.fun + 1) < 1e-9

merge_t = merging_value(lambda q: count_maxima(trans(grid, q, q)), 0.5, 6)
merge_dos = merging_value(lambda q: count_maxima(dos(grid, q)), 0.5, 6)
merge_asym = merging_value(
    lambda q: count_maxima(trans(grid, q, q / 2)), 0.5, 6)
assert abs(merge_t - 2) < 1e-3
assert abs(merge_dos - 2 * np.sqrt(3)) < 1e-3
assert abs(merge_asym**2 * 1.25 - 8) < 1e-2

far = np.sinh(np.linspace(-9, 9, 20001))
phase = np.unwrap(np.angle(np.linalg.det(s_matrix(far, 3.0, 3.0))))
winding = (phase[-1] - phase[0]) / (2 * np.pi)
assert abs(winding - 2) < 3e-3
tail = -np.log2(trans(200.0, 2, 2)[0] / trans(100.0, 2, 2)[0])
assert abs(tail - 4) < 1e-2
above = grid[trans(grid, 2, 2) > 0.5]
width_merge = above[-1] - above[0]
assert abs(width_merge - 2 * np.sqrt(2)) < 0.01

# unequal broadenings: general poles and true pole merging
root = np.sqrt(1 - (3 - 1)**2 / 16)
found = np.linalg.eigvals(h_eff(3, 1))
found = found[np.argsort(found.real)]
assert np.allclose(found, [-1j - root, -1j + root])
defect = h_eff(4.5, 0.5) + 1.25j * np.eye(2)
assert np.max(abs(defect @ defect)) < 1e-12 and np.max(abs(defect)) > 0.5
peaks_at_pole_merging = count_maxima(trans(grid, 4.5, 0.5))
assert peaks_at_pole_merging == 1
# detuned sites
w2 = 1 + 1.5**2 / 4
t_detuned = trans(grid, 1.0, 1.0, 1.5)
assert count_maxima(t_detuned) == 2
assert abs(t_detuned.max() - 1 / w2) < 1e-4

print("A. Two-site model, energies in units of t")
print("Gamma | poles (Re) | Im | T peaks | DOS peaks | T max | phase(0)/pi")
for gamma in (1.0, 2.0, 3.0, 4.0):
    e = np.sort(np.linalg.eigvals(h_eff(gamma, gamma)).real)
    im = np.linalg.eigvals(h_eff(gamma, gamma)).imag.mean()
    assert np.allclose(e, [-1, 1])
    ti = trans(grid, gamma, gamma)
    print(f"{gamma:.1f} | {e[0]:.3f}, {e[1]:.3f} | {im:.2f} | "
          f"{count_maxima(ti)} | {count_maxima(dos(grid, gamma))} | "
          f"{ti.max():.4f} | {2 * np.arctan(2 / gamma) / np.pi:.4f}")
print(f"Peak position at Gamma=1: {peak.x:.4f} t")
print(f"T peaks merge at Gamma = {merge_t:.4f} t")
print(f"DOS peaks merge at Gamma = {merge_dos:.4f} t")
print(f"Winding of det S / 2pi (Gamma=3): {winding:.3f}")
print(f"Tail exponent at merging: {tail:.3f}")
print(f"Full width at half maximum at merging: {width_merge:.3f} t")
print(f"GR=GL/2: T peaks merge at GL = {merge_asym:.4f} t")
print(f"T peaks at pole merging (GL=4.5, GR=0.5): {peaks_at_pole_merging}")
print(f"Detuning 1.5 t, Gamma=1 t: T max = {t_detuned.max():.4f}")

# ---------- Part B: triple-barrier structure ----------
HB = const.hbar**2 / (2 * const.m_e * const.e) * 1e18   # eV nm^2
BARRIER, M_WELL, M_BARRIER = 0.25, 0.067, 0.092         # rough typical values
WELL, OUTER, MIDDLE = 6.0, 2.0, 4.5
MONOLAYER = 0.283                                       # rough, nm


def layer(energy, potential, mass, length):
    # transfer matrix for (psi, psi'/mass)
    q = np.sqrt((energy - potential) * mass / HB + 0j)
    c, s = np.cos(q * length), np.sin(q * length)
    return c, mass * s / q, -q * s / mass, c


def parity_waves(energy, odd, middle, well=WELL, mass=M_WELL):
    # integrate from the mirror plane to the outer edge
    energy = np.asarray(energy, dtype=complex)
    psi = np.full(energy.shape, 0.0 if odd else 1.0, dtype=complex)
    der = np.full(energy.shape, 1.0 if odd else 0.0, dtype=complex)
    for pot, m, d in ((BARRIER, M_BARRIER, middle / 2), (0.0, mass, well),
                      (BARRIER, M_BARRIER, OUTER)):
        a, b, c, e = layer(energy, pot, m, d)
        psi, der = a * psi + b * der, c * psi + e * der
    speed = np.sqrt(energy * mass / HB) / mass
    return der - 1j * speed * psi, der + 1j * speed * psi


def find_pole(odd, middle, well=WELL, mass=M_WELL):
    corners = [0.03 - 0.02j, 0.10 - 0.02j, 0.10 + 0.01j, 0.03 + 0.01j]
    path = np.concatenate([np.linspace(corners[i], corners[(i + 1) % 4],
                                       2001)[:-1] for i in range(4)])
    path = np.append(path, path[0])
    f = parity_waves(path, odd, middle, well, mass)[0]
    dlog = np.log(f[1:] / f[:-1])
    number = np.sum(dlog) / (2j * np.pi)
    assert abs(number - 1) < 1e-6          # exactly one pole per parity
    z = np.sum(0.5 * (path[1:] + path[:-1]) * dlog) / (2j * np.pi)
    h = 1e-6
    for _ in range(12):
        f0, fp, fm = [parity_waves(q, odd, middle, well, mass)[0]
                      for q in (z, z + h, z - h)]
        z = z - f0 * 2 * h / (fp - fm)
    return complex(z)


def pole_summary(middle, well=WELL, mass=M_WELL):
    even = find_pole(False, middle, well, mass)
    odd = find_pole(True, middle, well, mass)
    hop = (odd.real - even.real) / 2
    gamma = -(even.imag + odd.imag)
    return even, odd, hop, gamma


def full_t(energy, middle, left=WELL, right=WELL):
    # whole structure, no use of mirror symmetry
    a, b, c, d = 1.0, 0.0, 0.0, 1.0
    for pot, m, length in ((BARRIER, M_BARRIER, OUTER), (0.0, M_WELL, left),
                           (BARRIER, M_BARRIER, middle), (0.0, M_WELL, right),
                           (BARRIER, M_BARRIER, OUTER)):
        p, q, r, s = layer(energy, pot, m, length)
        a, b, c, d = p * a + q * c, p * b + q * d, r * a + s * c, r * b + s * d
    speed = np.sqrt(energy * M_WELL / HB) / M_WELL
    return 4 / abs(a + d - 1j * speed * b + 1j * c / speed)**2


energy = np.linspace(0.03, 0.10, 7001)
even, odd, hop, gamma = pole_summary(MIDDLE)
t_full = full_t(energy, MIDDLE)
s_par = []
for parity in (False, True):
    incoming, outgoing = parity_waves(energy, parity, MIDDLE)
    s_par.append(-outgoing / incoming)
assert np.allclose(abs(s_par[0] - s_par[1])**2 / 4, t_full, atol=1e-9)
n_peaks = count_maxima(t_full)
assert n_peaks == 1 and gamma > 2 * hop
centre = (even.real + odd.real) / 2
near = abs(energy - centre) < 0.010
t_model = trans(energy[near] - centre, gamma, gamma, 0.0, hop)
deviation = np.max(abs(t_model - t_full[near]))
assert deviation < 0.1
delays = [np.gradient(np.unwrap(np.angle(s)), energy) for s in s_par]
delay_peak = [energy[near][np.argmax(d[near])] for d in delays]
assert abs(delay_peak[0] - even.real) < 5e-4
assert abs(delay_peak[1] - odd.real) < 5e-4
half = energy[t_full > t_full.max() / 2]

merge_c = merging_value(lambda c: count_maxima(full_t(energy, c)), 3.0, 6.0)
fine = np.linspace(0.03, 0.10, 14001)
merge_fine = merging_value(lambda c: count_maxima(full_t(fine, c)), 3.0, 6.0)
assert abs(merge_fine - merge_c) < 1e-3
_, _, hop_m, gamma_m = pole_summary(merge_c)
assert abs(gamma_m / (2 * hop_m) - 1) < 0.1

print("B. GaAs/AlGaAs triple barrier (rough band parameters)")
print(f"Barrier height {BARRIER:.2f} eV; masses {M_WELL}, {M_BARRIER} m_e")
print(f"Wells {WELL} nm, outer {OUTER} nm, middle {MIDDLE} nm")
for name, z in (("Even", even), ("Odd", odd)):
    print(f"{name} pole: {z.real*1e3:.3f} meV, width {-2e3*z.imag:.3f} meV")
print(f"t = {hop*1e3:.3f} meV, mean Gamma = {gamma*1e3:.3f} meV")
print(f"Gamma/2t = {gamma/(2*hop):.3f}")
print(f"T peaks: {n_peaks}, at {energy[np.argmax(t_full)]*1e3:.2f} meV")
print(f"T max = {t_full.max():.4f}, FWHM = {(half[-1]-half[0])*1e3:.2f} meV")
print(f"Largest T error of two-site formula: {deviation:.4f}")
print(f"Delay maxima, even/odd: {delay_peak[0]*1e3:.2f}, "
      f"{delay_peak[1]*1e3:.2f} meV")
print(f"Maxima of the summed delay: {count_maxima((delays[0]+delays[1])[near])}")
print(f"Middle barrier at merging: {merge_c:.4f} nm")
print(f"Shift on halving energy mesh: {abs(merge_fine-merge_c):.1e} nm")
print(f"At merging: 2t = {2e3*hop_m:.3f} meV, Gamma = {gamma_m*1e3:.3f} meV")
print(f"Gamma/2t at merging: {gamma_m/(2*hop_m):.4f}")

# ---------- sizes of neglected effects ----------
print("C. Effects left out of the ideal model")
k_ev = const.k / const.e
wide = np.linspace(0.002, 0.20, 9901)
t_wide = full_t(wide, MIDDLE)
mus = np.linspace(centre - 0.01, centre + 0.01, 201)
for temp in (4.2, 77.0):
    kt = k_ev * temp
    averaged = [np.sum(t_wide / (4 * kt * np.cosh((wide - mu) / (2 * kt))**2))
                * (wide[1] - wide[0]) for mu in mus]
    print(f"{temp:.1f} K: kT = {kt*1e3:.3f} meV, averaged T max = "
          f"{max(averaged):.3f}")
print(f"300 K: kT = {k_ev*300*1e3:.2f} meV")
ev2, od2, _, _ = pole_summary(MIDDLE, well=WELL + MONOLAYER)
detuning = centre - (ev2.real + od2.real) / 2
t_rough = full_t(energy, MIDDLE, WELL, WELL + MONOLAYER)
t_pred = trans(np.linspace(-0.01, 0.01, 2001), gamma, gamma, detuning, hop)
assert abs(t_rough.max() - t_pred.max()) < 0.1
print(f"One well wider by {MONOLAYER} nm: detuning {detuning*1e3:.2f} meV")
print(f"  T max {t_rough.max():.3f} (two-site {t_pred.max():.3f}), "
      f"peaks {count_maxima(t_rough)}")
lever = (WELL + MIDDLE) / (2 * WELL + 2 * OUTER + MIDDLE)
print(f"Bias that detunes the wells by 2t: {2e3*hop/lever:.2f} mV")
gap = 1.5                                               # rough, eV
ev3, od3, hop3, gam3 = pole_summary(MIDDLE, mass=M_WELL * (1 + centre / gap))
print(f"Nonparabolic mass: level shift "
      f"{((ev3.real+od3.real)/2-centre)*1e3:.2f} meV, "
      f"Gamma/2t = {gam3/(2*hop3):.3f}")
sheet = M_WELL / (2 * np.pi * HB) * gamma               # nm^-2 in width Gamma
eps_r = 12.9                                            # rough
charge_shift = (sheet * 1e18 * const.e * (WELL / 2 + OUTER) * 1e-9
                / (eps_r * const.epsilon_0))
print(f"Well charge {sheet*1e14:.2e} cm^-2: common shift about "
      f"{charge_shift*1e3:.1f} meV")
mobility = 1e5                                          # rough, cm^2/(V s)
tau = mobility * 1e-4 * M_WELL * const.m_e / const.e
print(f"Mobility {mobility:.0e} cm2/Vs: hbar/tau = "
      f"{const.hbar/tau/const.e*1e3:.3f} meV")
fermi_density = (centre * M_WELL / HB)**1.5 / (3 * np.pi**2) * 1e21
print(f"Contact density with Fermi level at centre: {fermi_density:.2e} cm^-3")
print("finished without a failed check")
```

It prints:

```
A. Two-site model, energies in units of t
Gamma | poles (Re) | Im | T peaks | DOS peaks | T max | phase(0)/pi
1.0 | -1.000, 1.000 | -0.50 | 2 | 2 | 1.0000 | 0.7048
2.0 | -1.000, 1.000 | -1.00 | 1 | 2 | 1.0000 | 0.5000
3.0 | -1.000, 1.000 | -1.50 | 1 | 2 | 0.8521 | 0.3743
4.0 | -1.000, 1.000 | -2.00 | 1 | 1 | 0.6400 | 0.2952
Peak position at Gamma=1: 0.8660 t
T peaks merge at Gamma = 2.0000 t
DOS peaks merge at Gamma = 3.4641 t
Winding of det S / 2pi (Gamma=3): 2.000
Tail exponent at merging: 4.000
Full width at half maximum at merging: 2.824 t
GR=GL/2: T peaks merge at GL = 2.5298 t
T peaks at pole merging (GL=4.5, GR=0.5): 1
Detuning 1.5 t, Gamma=1 t: T max = 0.6400
B. GaAs/AlGaAs triple barrier (rough band parameters)
Barrier height 0.25 eV; masses 0.067, 0.092 m_e
Wells 6.0 nm, outer 2.0 nm, middle 4.5 nm
Even pole: 58.435 meV, width 4.168 meV
Odd pole: 61.783 meV, width 4.697 meV
t = 1.674 meV, mean Gamma = 4.432 meV
Gamma/2t = 1.324
T peaks: 1, at 60.15 meV
T max = 0.9287, FWHM = 4.87 meV
Largest T error of two-site formula: 0.0503
Delay maxima, even/odd: 58.44, 61.78 meV
Maxima of the summed delay: 2
Middle barrier at merging: 4.0963 nm
Shift on halving energy mesh: 7.5e-06 nm
At merging: 2t = 4.400 meV, Gamma = 4.438 meV
Gamma/2t at merging: 1.0087
C. Effects left out of the ideal model
4.2 K: kT = 0.362 meV, averaged T max = 0.897
77.0 K: kT = 6.635 meV, averaged T max = 0.187
300 K: kT = 25.85 meV
One well wider by 0.283 nm: detuning 3.39 meV
  T max 0.474 (two-site 0.494), peaks 2
Bias that detunes the wells by 2t: 6.54 mV
Nonparabolic mass: level shift -0.82 meV, Gamma/2t = 1.313
Well charge 1.24e+11 cm^-2: common shift about 8.7 meV
Mobility 1e+05 cm2/Vs: hbar/tau = 0.173 meV
Contact density with Fermi level at centre: 1.16e+18 cm^-3
finished without a failed check
```
